# Matrix elements and $J$ dependence of homogeneous and heterogeneous perturbations

A perturbation in a diatomic molecule is the mixing of levels that belong to different Born–Oppenheimer states. Let $\Omega$ be the projection of the total angular momentum on the internuclear axis. The perturbation is called **homogeneous** if the coupled basis states have the same $\Omega$, and **heterogeneous** if their values of $\Omega$ differ by one.

## Hamiltonian and basis

We take a field-free molecule with an even number of electrons, so that the total electron spin $S$ and the total angular momentum $J$ are integers. Nuclear spin and the spin–spin, spin–rotation and mass-polarisation terms are omitted. Angular momenta are in units of $\hbar$. Their components refer to a molecule-fixed frame with its origin at the nuclear centre of mass and its $z$ axis through the nuclei.

With $\mathbf L$ the electronic orbital angular momentum, the nuclei carry the angular momentum $\mathbf J-\mathbf L-\mathbf S$. For internuclear distance $R$ and reduced mass $\mu$, the Hamiltonian acting on $R$ times the wavefunction is

$$
H=H_{\rm el}-\frac{\hbar^2}{2\mu}\frac{\partial^2}{\partial R^2}+B(R)(\mathbf J-\mathbf L-\mathbf S)^2+H_{\rm SO},\qquad B(R)=\frac{\hbar^2}{2\mu R^2}. \tag{1}
$$

Here $H_{\rm el}$ is the spin-free Hamiltonian for clamped nuclei. The spin–orbit term is taken as a sum of one-electron operators,

$$
H_{\rm SO}=\sum_{i,K}a_K(r_{iK})\,\mathbf l_{iK}\cdot\mathbf s_i , \tag{2}
$$

where $r_{iK}$ and $\mathbf l_{iK}$ are the distance and orbital angular momentum of electron $i$ relative to nucleus $K$, $\mathbf s_i$ is its spin, and $a_K$ is a radial coupling function.

We use the Hund's case (a) basis $|n\Lambda S\Sigma\rangle|J\Omega M\rangle|v\rangle$. The first factor is an eigenfunction of $H_{\rm el}$, labelled $n$, with $L_z=\Lambda$ and $S_z=\Sigma$. The second is a symmetric-top function of the Euler angles with $J_z=\Omega$ and space-fixed projection $M$. The nuclear angular momentum is perpendicular to the axis, so the physical states satisfy

$$
\Omega=\Lambda+\Sigma . \tag{3}
$$

The third factor, with wavefunction $\chi_v(R)$, is a vibrational state in a potential that contains the eigenvalue of $H_{\rm el}$ and the electronic expectation values of the radial kinetic operator and of $B(L_x^2+L_y^2)$. This potential does not contain $J$, so neither does $\chi_v$. Because $H$ is invariant under rotations and inversion, it conserves $J$, $M$ and parity. We drop the label $M$.

## Expansion of the rotational operator

The molecule-fixed components of $\mathbf J$ act on the Euler angles and commute with those of $\mathbf L$ and $\mathbf S$. They obey the reversed commutation rule $[J_x,J_y]=-iJ_z$ and its cyclic permutations. For $J_\pm=J_x\pm iJ_y$ this gives

$$
[J_z,J_\pm]=\mp J_\pm,\qquad J_\pm J_\mp=\mathbf J^2-J_z^2\mp J_z .
$$

The first relation shows that $J_-$ raises $\Omega$ and $J_+$ lowers it, and the second fixes the norm of the resulting state. The spin components obey the ordinary rule. With positive phases,

$$
\begin{aligned}
J_\mp|J\Omega\rangle&=\sqrt{J(J+1)-\Omega(\Omega\pm1)}\;|J,\Omega\pm1\rangle,\\
S_\pm|S\Sigma\rangle&=\sqrt{S(S+1)-\Sigma(\Sigma\pm1)}\;|S,\Sigma\pm1\rangle .
\end{aligned} \tag{4}
$$

The operators $L_\pm$ change $\Lambda$ by $\pm1$. Since $\mathbf L^2$ does not commute with $H_{\rm el}$, their elements depend on the electronic states. For states 1 and 2 with vibrational levels $v$ and $v'$ we define

$$
b(R)=\langle 1,\Lambda+1|L_+|2,\Lambda\rangle,\qquad \beta=\langle v|B(R)\,b(R)|v'\rangle . \tag{5}
$$

By Eq. (3) the $z$ component of $\mathbf J-\mathbf L-\mathbf S$ vanishes, leaving the squares of the $x$ and $y$ components. For two commuting vectors, $2(X_xY_x+X_yY_y)=X_+Y_-+X_-Y_+$. Applying this to the three cross products gives

$$
\begin{aligned}
B(\mathbf J-\mathbf L-\mathbf S)^2={}&B\left[\mathbf J^2-J_z^2+\mathbf S^2-S_z^2\right]+B(L_x^2+L_y^2)\\
&+B(L_+S_-+L_-S_+)\\
&-B(J_+L_-+J_-L_+)\\
&-B(J_+S_-+J_-S_+).
\end{aligned} \tag{6}
$$

The last three lines are the spin–electronic, $L$-uncoupling (or gyroscopic) and $S$-uncoupling operators. Each preserves Eq. (3): for example, $J_-L_+$ raises $\Omega$ and $\Lambda$ together.

The square bracket is diagonal in the electronic labels, so it connects no two different electronic states. It gives the diagonal energies

$$
E=T+B_v\left[J(J+1)-\Omega^2+S(S+1)-\Sigma^2\right],\qquad B_v=\langle v|B|v\rangle . \tag{7}
$$

The term value $T$ collects the electronic, vibrational and diagonal spin–orbit energies. The last of these vanishes for $S=0$, where the spin operators have no expectation value, and for $\Lambda=0$, where reflection in a plane through the axis reverses $l_z$ and leaves the orbital state unchanged apart from a sign.

## Homogeneous matrix elements

An operator without $J_\pm$ leaves the rotational function unchanged, so orthogonality of these functions requires $\Delta\Omega=0$. Apart from the square bracket of Eq. (6), four such terms remain to couple different electronic states.

**Radial coupling.** The electronic functions depend on $R$. Applying $\partial^2/\partial R^2$ to the product of state 2 and $\chi_{v'}$, and projecting on the orthogonal state 1 and on $\chi_v$, gives

$$
V_{\rm rad}=-\frac{\hbar^2}{2\mu}\int\chi_v\left[2\langle1|\partial_R|2\rangle\frac{d\chi_{v'}}{dR}+\langle1|\partial_R^2|2\rangle\chi_{v'}\right]dR . \tag{8}
$$

Differentiation with respect to $R$ conserves $\Lambda$, $S$, $\Sigma$ and reflection symmetry, so Eq. (8) couples states of the same symmetry.

**Transverse orbital term.** The operator $B(L_x^2+L_y^2)$ conserves the same quantities. It adds $\langle v|B\,\langle1|L_x^2+L_y^2|2\rangle|v'\rangle$ to Eq. (8).

**Spin–orbit coupling.** Each term of Eq. (2) contains $l_zs_z+\tfrac12(l_+s_-+l_-s_+)$, which allows $\Delta\Lambda=\Delta\Sigma=0$ or $\Delta\Lambda=-\Delta\Sigma=\pm1$. It is a vector in spin space, so the Wigner–Eckart theorem allows $\Delta S=0,\pm1$. Its element is

$$
\xi=\langle v|A(R)|v'\rangle,\qquad A(R)=\langle1|H_{\rm SO}|2\rangle . \tag{9}
$$

Every other term of Eq. (1) commutes with $\mathbf S^2$, so any singlet–triplet element is of this form.

**Spin–electronic coupling.** Equations (4) and (5) give, for $\Delta S=0$,

$$
\langle1,\Lambda+1,\Sigma-1,v|BL_+S_-|2,\Lambda,\Sigma,v'\rangle=\beta\sqrt{S(S+1)-\Sigma(\Sigma-1)} . \tag{10}
$$

None of these four elements contains $J$. **In the case (a) basis, the homogeneous couplings between different electronic states are independent of $J$.**

## Heterogeneous matrix elements

The two uncoupling operators are the terms of $H$ that change $\Omega$. The $L$-uncoupling operator has $\Delta\Omega=\Delta\Lambda=\pm1$ and $\Delta S=\Delta\Sigma=0$. Its part $-BJ_-L_+$ gives

$$
\langle1,\Lambda+1,\Omega+1,v|H|2,\Lambda,\Omega,v'\rangle=-\beta\sqrt{J(J+1)-\Omega(\Omega+1)} . \tag{11}
$$

The part $-BJ_+L_-$ gives the corresponding element for $\Omega\to\Omega-1$, with $\Omega(\Omega-1)$ under the root and $L_-$ in place of $L_+$ in Eq. (5).

The $S$-uncoupling operator leaves the orbital state unchanged and has $\Delta\Omega=\Delta\Sigma=\pm1$. It therefore couples the components of one multiplet:

$$
\begin{aligned}
\langle\Sigma\pm1,\Omega\pm1,v|H|\Sigma,\Omega,v'\rangle={}&-\langle v|B|v'\rangle\sqrt{S(S+1)-\Sigma(\Sigma\pm1)}\\
&\times\sqrt{J(J+1)-\Omega(\Omega\pm1)} .
\end{aligned} \tag{12}
$$

**Heterogeneous couplings are thus proportional to $\sqrt{J(J+1)-\Omega(\Omega\pm1)}$.** The radicand equals $(J+\tfrac12)^2-(\Omega\pm\tfrac12)^2$, so they grow linearly with $J$ for $J\gg|\Omega|$. No term of $H$ changes $\Omega$ by more than one.

## The parity basis

Space inversion $P$ acts on the molecule-fixed electronic coordinates as a reflection in the $xz$ plane. We adopt the phase convention

$$
P|n\Lambda\rangle=(-1)^{\Lambda+s}|n,-\Lambda\rangle,\quad
P|S\Sigma\rangle=(-1)^{S-\Sigma}|S,-\Sigma\rangle,\quad
P|J\Omega\rangle=(-1)^{J-\Omega}|J,-\Omega\rangle,
$$

where $s=1$ for a $\Sigma^-$ term and $s=0$ otherwise. By Eq. (3) the exponents add up to $J+S+s-2\Sigma$, and $2\Sigma$ is even. Writing $|\bar1\rangle$ for the basis state $|1\rangle$ with $\Lambda$, $\Sigma$ and $\Omega$ reversed, we have

$$
P|1\rangle=(-1)^Jp_1|\bar1\rangle,\qquad p=(-1)^{S+s}. \tag{13}
$$

Levels of parity $(-1)^J$ are called $e$, and those of parity $-(-1)^J$ are called $f$. Since $J$ and parity are conserved, $e$ and $f$ levels do not mix. When $|\bar1\rangle$ differs from $|1\rangle$, the parity eigenstates are

$$
|1,e/f\rangle=\frac{|1\rangle\pm p_1|\bar1\rangle}{\sqrt2}, \tag{14}
$$

with the upper sign for $e$. A state with $\Lambda=\Sigma=0$ is its own partner; it is $e$ if $p=1$ and $f$ if $p=-1$. Hence ${}^1\Sigma^+$ levels and the $\Omega=0$ component of ${}^3\Sigma^-$ are $e$, while ${}^1\Sigma^-$ levels and the $\Omega=0$ component of ${}^3\Sigma^+$ are $f$.

From $PHP=H$ and Eq. (13) follows $\langle\bar1|H|\bar2\rangle=p_1p_2\langle1|H|2\rangle$. If both states have $\Omega>0$, the cross elements $\langle\bar1|H|2\rangle$ and $\langle1|H|\bar2\rangle$ would need $|\Delta\Omega|\ge2$ and vanish. The two remaining terms are equal, so

$$
\langle1,e/f|H|2,e/f\rangle=\langle1|H|2\rangle . \tag{15}
$$

If instead state 2 has $\Lambda=\Sigma=0$, both halves of Eq. (14) couple to the same state:

$$
\langle1,e/f|H|2\rangle=\frac{1\pm p_2}{\sqrt2}\,\langle1|H|2\rangle . \tag{16}
$$

The element is multiplied by $\sqrt2$ for one parity and vanishes for the other. Combining Eqs. (9) and (11) with Eqs. (15) and (16) gives the couplings of a ${}^1\Pi$ level, for which $J\ge1$. Each row has its own $\beta$ or $\xi$, and in Eq. (5) state 1 is the state of larger $\Lambda$.

| Perturber | Element for $e$ levels | Element for $f$ levels |
|---|---|---|
| ${}^1\Sigma^+$ | $-\sqrt2\,\beta\sqrt{J(J+1)}$ | $0$ |
| ${}^1\Sigma^-$ | $0$ | $-\sqrt2\,\beta\sqrt{J(J+1)}$ |
| ${}^1\Delta$ | $-\beta\sqrt{J(J+1)-2}$ | $-\beta\sqrt{J(J+1)-2}$ |
| $\Omega=1$ component of a triplet | $\xi$ | $\xi$ |

## A triplet perturber with uncoupled spin

The $S$-uncoupling operator mixes the components of a triplet, and so distributes the constant element $\xi$ among its rotational levels. Consider one vibrational level of a ${}^3\Sigma^-$ state, with term value $T_t$ and rotational constant $B'$, and write $x=J(J+1)$.

The $f$ block contains the $\Omega=1$ component alone, at the energy $T_t+B'x$ by Eq. (7). The $e$ block contains $\Omega=1$ and $\Omega=0$. Equation (12) couples them by $-B'\sqrt2\sqrt x$, and Eq. (16) supplies another $\sqrt2$, so the block is

$$
T_t+B'\begin{pmatrix}x&-2\sqrt x\\-2\sqrt x&x+2\end{pmatrix}. \tag{17}
$$

The matrix has eigenvalues $x+1\mp\sqrt{1+4x}$. Since $\sqrt{1+4x}=2J+1$, these are $J(J-1)$ and $(J+1)(J+2)$. All three triplet levels therefore have the form $T_t+B'N(N+1)$, with $N=J$ for $f$ and $N=J\mp1$ for $e$.

For $N=J-1$, the first row of the eigenvalue equation gives the ratio of the $\Omega=0$ amplitude to the $\Omega=1$ amplitude as $\sqrt{J/(J+1)}$. Normalisation then fixes the $\Omega=1$ amplitude, and orthogonality fixes that of $N=J+1$. The ${}^1\Pi$ state couples through this amplitude, which we take positive:

$$
V_{J-1}=\xi\sqrt{\frac{J+1}{2J+1}},\qquad V_J=\xi,\qquad V_{J+1}=\xi\sqrt{\frac{J}{2J+1}} . \tag{18}
$$

The squared moduli of the two $e$ couplings add up to $|\xi|^2$, and each coupling tends to $\xi/\sqrt2$ at large $J$. For a ${}^3\Sigma^+$ perturber $p$ changes sign, and the labels $e$ and $f$ are interchanged.

## Level shifts and predissociation widths

For two levels of the same $J$ and parity, with unperturbed separation $\delta=E_1-E_2$ and coupling $V$, the secular equation $(E_1-E)(E_2-E)=|V|^2$ gives

$$
E_\pm=\tfrac12(E_1+E_2)\pm\tfrac12G,\qquad G=\sqrt{\delta^2+4|V|^2}. \tag{19}
$$

For $|V|\ll|\delta|$, expansion of the root shows that level 1 is shifted by $|V|^2/\delta$. With $J$ treated as continuous, the unperturbed term curves cross at a value $J_c$ where $\delta=0$, and there the gap is $G=2|V|$. This gap is independent of $J_c$ for a constant homogeneous element and proportional to $\sqrt{J_c(J_c+1)}$ for a ${}^1\Pi$–${}^1\Sigma$ pair.

Now let the perturber be a continuum. Its radial functions $|E\rangle$ are taken in the potential that includes its centrifugal term, and are normalised by $\langle E|E'\rangle=\delta(E-E')$. For an isolated level whose coupling varies little across its width, Fermi's golden rule gives the full width at half maximum in energy as $\Gamma=2\pi|V|^2$, with $V$ evaluated at the energy of the level. For a ${}^1\Pi$ level in a ${}^1\Sigma^+$ continuum, the table gives

$$
\Gamma_e=4\pi\,|\langle v|B\,b|E\rangle|^2J(J+1),\qquad \Gamma_f=0 . \tag{20}
$$

For a ${}^1\Sigma^-$ continuum, $e$ and $f$ are interchanged.

In the pure-precession model the two states differ in the orbital of one electron, a $p$ orbital centred at the origin with projection $m=0$ in ${}^1\Sigma^+$ and $m=1$ in ${}^1\Pi$. Let the other open-shell electron occupy a different $\sigma$ orbital, common to both states and orthogonal to the $p$ orbitals. Then $b$ is the one-electron element of $l_+$, namely $\sqrt{l(l+1)}=\sqrt2$ for $l=1$, and the gyroscopic predissociation width is

$$
\Gamma_e=8\pi\,|\langle v|B(R)|E\rangle|^2J(J+1). \tag{21}
$$

The coefficient depends on the configuration. If the ${}^1\Sigma^+$ state is $(p\sigma)^2$ and the ${}^1\Pi$ state is $(p\sigma)(p\pi)$, then in the notation $|m_1,m_2\rangle$ we have $L_+|0,0\rangle=\sqrt2\,(|1,0\rangle+|0,1\rangle)$. This gives $b=2$, and $16\pi$ replaces $8\pi$.

Under the further premise that the radial integrals are the same for all $J$ considered, the gyroscopic width of a ${}^1\Pi$ level in a ${}^1\Sigma$ continuum is proportional to $J(J+1)$, whereas its width in a ${}^1\Pi$ continuum, to which it is coupled homogeneously, is constant.

## Illustration: a model of SiO $A\,{}^1\Pi$

Consider the $v=0$ level of a model $A\,{}^1\Pi$ state of SiO, perturbed by the $v'=1$ levels of a ${}^3\Sigma^-$ state and a ${}^1\Sigma^-$ state. The basis is restricted to these three vibronic levels, and the masses are taken as 28 amu and 16 amu. All other parameters are assumed, so the results are those of the model:

- The three potentials are harmonic, with vibrational wavenumber 800 cm⁻¹.
- The equilibrium distance is 1.6 Å for ${}^1\Pi$ and 1.7 Å for both perturbers. Radial integrals run from 1.1 Å to 2.2 Å.
- Measured from the term value of the ${}^1\Pi$ level, the triplet lies at $T_t=$ 60 cm⁻¹ and the singlet perturber at $T_s=$ 200 cm⁻¹.
- The electronic elements are independent of $R$, with $A=$ 5 cm⁻¹ for the triplet and $b=$ 0.2 for the singlet.

Energies are divided by $hc$, and the vibrational phases are chosen to make the overlap positive. Integration over the oscillator functions gives the rotational constants $B_\Pi=$ 0.6483 cm⁻¹ and, for both perturbers, $B'=$ 0.5766 cm⁻¹. It also gives $\langle v|v'\rangle=$ 0.601 and $\langle v|B|v'\rangle=$ 0.385 cm⁻¹. The coupling constants are then $\xi=A\langle v|v'\rangle=$ 3.00 cm⁻¹ and $\eta=\sqrt2\,b\langle v|B|v'\rangle=$ 0.109 cm⁻¹.

The two perturbers do not couple to each other: a singlet–triplet element needs $\Delta\Omega=0$, and their $\Omega=0$ components have opposite parity. With $E_\Pi=B_\Pi(x-1)$ from Eq. (7), the $e$ block in the basis $({}^1\Pi,{}^3\Sigma^-_1,{}^3\Sigma^-_0)$ and the $f$ block in the basis $({}^1\Pi,{}^3\Sigma^-_1,{}^1\Sigma^-)$ are

$$
H_e=\begin{pmatrix}E_\Pi&\xi&0\\ \xi&T_t+B'x&-2B'\sqrt x\\ 0&-2B'\sqrt x&T_t+B'(x+2)\end{pmatrix},\qquad
H_f=\begin{pmatrix}E_\Pi&\xi&-\eta\sqrt x\\ \xi&T_t+B'x&0\\ -\eta\sqrt x&0&T_s+B'x\end{pmatrix}. \tag{22}
$$

Because $B_\Pi>B'$, the ${}^1\Pi$ term curve overtakes each perturber curve as $J$ rises. The crossings follow from $E_\Pi=T_t+B'N(N+1)$ and $E_\Pi=T_s+B'x$. At the integer $J$ nearest to each crossing, the table lists the coupling, from Eq. (18) or $\eta\sqrt x$, and the gap between the two interacting levels, all in cm⁻¹.

| Perturber | Parity | $J_c$ | $J$ | $\lvert V\rvert$ | Gap, Eq. (19) | Gap, Eq. (22) |
|---|---|---|---|---|---|---|
| ${}^3\Sigma^-$, $N=J-1$ | $e$ | 21.8 | 22 | 2.15 | 4.41 | 4.39 |
| ${}^3\Sigma^-$, $N=J$ | $f$ | 28.6 | 29 | 3.00 | 6.25 | 6.23 |
| ${}^3\Sigma^-$, $N=J+1$ | $e$ | 37.9 | 38 | 2.11 | 4.27 | 4.28 |
| ${}^1\Sigma^-$ | $f$ | 52.4 | 52 | 5.71 | 11.8 | 11.8 |

The two-level gaps agree with those from the full blocks to within 2 %. The spin–orbit perturber produces three crossings in the order $e$, $f$, $e$, with couplings that do not exceed $\xi$. The rotational perturber produces one crossing, in the $f$ levels, and leaves the $e$ levels unshifted. Its coupling $\eta\sqrt{J(J+1)}$ passes $\xi$ at $J=$ 27.1, and its crossing, which lies beyond that value, has the largest gap of the four.